# Peierls Stress from a Row Sum, and Its Loss under Integration: a numerical check

```python
# Result under test: a semidiscrete Peierls-Nabarro energy, with misfit summed
# over atomic rows, has a finite Peierls stress; with the misfit integrated and
# a translation-invariant set of slip profiles the Peierls stress is zero.
# Energy per unit dislocation length (eV/angstrom):
#   E = (K/4) int dk/(2 pi) |k| |slip_k|^2 + misfit - tau * int slip dx
# slip(x) = b (1/2 - x/L) + u(x), u periodic with period L; row spacing a;
# K: screw energy modulus; gamma(slip): misfit energy per area;
# tau: applied shear stress; zeta: half-width of the continuum core.
import numpy as np
from scipy import constants
from scipy.linalg import circulant, eigh
from scipy.optimize import minimize_scalar
from scipy.special import diric

pi = np.pi
GPA = constants.e * 1e21            # GPa per eV/angstrom^3
b = 4.0                             # rough GaAs Burgers vector, angstrom
a = b * np.sqrt(3) / 2              # spacing of <110> rows in a {111} plane
C44, CPRIME = 0.37, 0.20            # rough GaAs stiffnesses, eV/angstrom^3
K0 = np.sqrt(C44 * CPRIME)
GMAX = 0.07                         # rough unstable fault energy, eV/angstrom^2
NROWS = 81


class Model:
    """Nodes of spacing h; misfit sampled at q points per node spacing."""

    def __init__(self, n=NROWS, h=a, q=1, basis="band", gmax=GMAX, beta=0.0):
        self.n, self.h, self.gmax, self.beta = n, h, gmax, beta
        self.L = n * h
        self.mid = (n - 1) // 2
        self.x = (np.arange(n) - self.mid) * h
        k = 2 * pi * np.fft.fftfreq(n, h)
        if basis == "band":
            kernel = np.abs(k)
            s, w = np.arange(q) / q, np.full(q, h / q)
        else:                       # piecewise-linear slip between nodes
            kk = k[:, None] + 2 * pi / h * np.arange(-200, 201)[None, :]
            kernel = (np.abs(kk) * np.sinc(kk * h / (2 * pi)) ** 4).sum(axis=1)
            if q == 1:
                s, w = np.zeros(1), np.array([h])
            else:
                z, wz = np.polynomial.legendre.leggauss(q)
                s, w = (1 + z) / 2, h * wz / 2
        self.A = h * K0 / 2 * circulant(np.fft.ifft(kernel).real)
        y = (self.x[:, None] + h * s[None, :]).ravel()
        self.w = np.tile(w, n)
        d = y[:, None] - self.x[None, :]
        if basis == "band":
            self.P = diric(2 * pi * d / self.L, n)
        else:
            d = d - self.L * np.round(d / self.L)
            self.P = np.maximum(0.0, 1 - np.abs(d) / h)
        self.base = b * (0.5 - y / self.L)

    def energy(self, u, tau=0.0):
        t = 2 * pi * (self.base + self.P @ u) / b
        g = self.gmax / 2 * (1 - np.cos(t) + self.beta * (1 - np.cos(2 * t)))
        return 0.5 * u @ self.A @ u + self.w @ g - tau * self.h * u.sum()

    def grad(self, u, tau=0.0):
        t = 2 * pi * (self.base + self.P @ u) / b
        g1 = self.gmax * pi / b * (np.sin(t) + 2 * self.beta * np.sin(2 * t))
        return self.A @ u + self.P.T @ (self.w * g1) - tau * self.h

    def hess(self, u):
        t = 2 * pi * (self.base + self.P @ u) / b
        g2 = self.gmax * 2 * pi**2 / b**2 * (
            np.cos(t) + 4 * self.beta * np.cos(2 * t))
        return self.A + self.P.T @ ((self.w * g2)[:, None] * self.P)

    def arctan_core(self, centre):
        """Exact equilibrium of the periodic continuum problem."""
        zeta_cell = self.L / (2 * pi) * np.arcsinh(
            K0 * b**2 / (2 * pi * self.gmax * self.L))
        p = pi * (self.x - centre) / self.L
        ang = np.arctan2(np.sin(p), np.tanh(pi * zeta_cell / self.L) * np.cos(p))
        return b / 2 - b / pi * ang - b * (0.5 - self.x / self.L)


def descend(m, u, tau):
    """Downhill Newton search; False if the middle row slips past b/2."""
    u = u.copy()
    for _ in range(600):
        if u[m.mid] > 1e-9:
            return u, False
        g = m.grad(u, tau)
        if np.abs(g).max() < 1e-11:
            return u, True
        lam, vec = eigh(m.hess(u))
        step = -vec @ ((vec.T @ g) / np.maximum(np.abs(lam), 1e-6))
        step *= min(1.0, 0.05 * b / np.abs(step).max())
        e0 = m.energy(u, tau)
        for _ in range(40):
            if m.energy(u + step, tau) <= e0 + 1e-13:
                break
            step *= 0.5
        u = u + step
    raise RuntimeError("descent did not finish")


def lowest(m, u):
    return eigh(m.hess(u), eigvals_only=True)[0]


def load_until_escape(m, first_step, resolution):
    u, held = descend(m, m.arctan_core(-a / 2), 0.0)
    assert held and lowest(m, u) > 0
    u_zero, tau, step = u, 0.0, first_step
    history, u_regular = [(0.0, 0.5 + u[m.mid] / b, lowest(m, u))], u
    while step > resolution:
        trial, held = descend(m, u, tau + step)
        if held:
            u, tau = trial, tau + step
            if step == first_step:
                u_regular = u
                history.append((tau, 0.5 + u[m.mid] / b, lowest(m, u)))
        else:
            step /= 2
    return tau, u_zero, u_regular, history


def held_row_path(m, points=61):
    """Prescribe the middle row's slip; solve for all rows and the stress."""
    u, tau = m.arctan_core(0.0), 0.0
    taus, energies, slips = [], [], []
    for target in np.linspace(0.0, -0.32 * b, points):
        for _ in range(40):
            g, gap = m.grad(u, tau), target - u[m.mid]
            if max(np.abs(g).max(), abs(gap)) < 1e-11:
                break
            M = np.zeros((m.n + 1, m.n + 1))
            M[:-1, :-1] = m.hess(u)
            M[:-1, -1] = -m.h
            M[-1, m.mid] = 1.0
            sol = np.linalg.solve(M, np.append(-g, gap))
            u, tau = u + sol[:-1], tau + sol[-1]
        else:
            raise RuntimeError("held-row Newton did not converge")
        taus.append(tau)
        energies.append(m.energy(u))
        slips.append(m.h * u.sum())
    return np.array(taus), np.array(energies), np.array(slips)


def peak(taus):
    y = np.abs(taus)
    i = int(np.argmax(y))
    if i in (0, len(y) - 1):
        return y[i]
    curv = 2 * y[i] - y[i - 1] - y[i + 1]
    return y[i] + (y[i + 1] - y[i - 1]) ** 2 / (8 * curv) if curv > 0 else y[i]


# Continuum core: the arctangent must balance forces on a fine mesh.
zeta = K0 * b**2 / (4 * pi**2 * GMAX)
fine = Model(n=NROWS * 9, h=a / 9)
residual = np.abs(fine.grad(fine.arctan_core(0.3 * a))).max()
residual /= fine.h * pi * GMAX / b
assert residual < 1e-3

# Rigid core: closed misfit sum against direct summation over rows.
def rigid(X):
    s = 2 * pi * zeta / a
    return pi * zeta * GMAX * np.sinh(s) / (np.cosh(s) - np.cos(2 * pi * X / a))

rows = np.arange(-200000, 200001) * a
for X in (0.0, 0.2 * a, 0.5 * a):
    slip = b / 2 - b / pi * np.arctan((rows - X) / zeta)
    direct = a * np.sum(GMAX * np.sin(pi * slip / b) ** 2)
    assert abs(direct / rigid(X) - 1) < 1e-4
Xs = np.linspace(0, a, 4001)
tau_rigid = np.abs(np.gradient(rigid(Xs), Xs)).max() / b
tau_leading = K0 * b / a * np.exp(-2 * pi * zeta / a)
assert abs(tau_leading / tau_rigid - 1) < 0.1

# Row sum: stress-controlled minimization against the held-row path.
row = Model()
tau_P, u0, u_reg, history = load_until_escape(row, 0.003, 1e-9)
taus, energies, slips = held_row_path(row)
tau_path = peak(taus)
assert abs(tau_path / tau_P - 1) < 2e-3
assert abs(taus[0]) < 1e-9
barrier = energies[0] - row.energy(u0)
assert barrier > 0
work = np.sum((taus[1:] + taus[:-1]) / 2 * np.diff(slips))
assert abs(work - (energies[-1] - energies[0])) < 0.01 * barrier
soft = []
for fraction in (4e-4, 1e-4):
    state, held = descend(row, u_reg, tau_P * (1 - fraction))
    assert held
    soft.append(lowest(row, state))
soft_ratio = soft[0] / soft[1]
assert abs(soft_ratio - 2) < 0.1     # square-root softening at the limit

# Same unknowns and elastic energy, misfit sum turned into an integral.
sampling = {1: tau_path}
for q in (2, 4, 8, 16):
    path_q = held_row_path(Model(q=q))
    sampling[q] = peak(path_q[0])
energy_spread = np.ptp(path_q[1])
assert sampling[2] < 0.3 * tau_P and sampling[4] < sampling[2]
assert sampling[8] < 1e-5 * tau_P and sampling[16] < 1e-7 * tau_P
assert energy_spread < 1e-7 * barrier
small = 0.01 * tau_P
smooth = Model(q=16)
assert descend(row, u0, small)[1]
assert not descend(smooth, smooth.arctan_core(-a / 2), small)[1]

# Piecewise-linear slip on row nodes: the integral alone is not enough.
hat_sum = peak(held_row_path(Model(basis="hat"))[0])
hat_int = peak(held_row_path(Model(basis="hat", q=10))[0])
hat_check = peak(held_row_path(Model(basis="hat", q=6))[0])
assert abs(hat_check / hat_int - 1) < 0.01
assert hat_int > 1e-4 * hat_sum

# Sensitivities of the row-sum result.
tau_small_cell = peak(held_row_path(Model(n=41))[0])
assert abs(tau_small_cell / tau_path - 1) < 0.02
by_gamma = {g: peak(held_row_path(Model(gmax=g))[0]) for g in (0.05, 0.10)}
assert by_gamma[0.05] < tau_path < by_gamma[0.10]
by_shape = {s: peak(held_row_path(Model(beta=s))[0]) for s in (-0.1, 0.1)}

# Neglected thermal motion: kink energy in the line-tension picture.
tension = K0 * b**2 / 2
kink = 2 * a / pi * np.sqrt(2 * tension * barrier)
kink_length = a / pi * np.sqrt(tension / (2 * barrier))
s = np.linspace(-20, 20, 8001) * kink_length
line = 2 * a / pi * np.arctan(np.exp(s / kink_length))
density = tension / 2 * np.gradient(line, s) ** 2
density += barrier * np.sin(pi * line / a) ** 2
assert abs(np.sum(density) * (s[1] - s[0]) / kink - 1) < 1e-3
kT = constants.k * 300 / constants.e

# Neglected splitting into two 30-degree partials on the glide set.
poisson, fault = 0.3, 0.003          # rough ratio; rough eV/angstrom^2
repulsion = K0 * ((b / 2) ** 2 - (b / (2 * np.sqrt(3))) ** 2 / (1 - poisson))
repulsion /= 2 * pi
split = repulsion / fault
found = minimize_scalar(lambda d: fault * d - repulsion * np.log(d),
                        bounds=(1, 300), method="bounded").x
assert abs(found / split - 1) < 1e-3

U = "eV/A^3"
print(f"Burgers vector b = {b:.2f} A, row spacing a = {a:.3f} A")
print(f"C44 = {C44:.2f}, C' = {CPRIME:.2f}, K = {K0:.4f} {U}")
print(f"misfit maximum = {GMAX:.3f} eV/A^2, rows in cell = {NROWS}")
print(f"core half-width zeta = {zeta:.3f} A, zeta/a = {zeta/a:.3f}")
print(f"continuum force residual, relative = {residual:.1e}")
print(f"largest misfit restoring stress = {pi*GMAX/b:.4f} {U}")
print(f"rigid-core Peierls stress, full sum = {tau_rigid:.5f} {U}")
print(f"rigid-core, leading exponential = {tau_leading:.5f} {U}")
print("loading: stress, middle-row slip/b, lowest eigenvalue")
for t, c, lam in history:
    print(f"  {t:.4f} {U}  {c:.4f}  {lam:.5f} eV/A^3")
print(f"Peierls stress, loading = {tau_P:.6f} {U} = {tau_P*GPA:.3f} GPa")
print(f"Peierls stress, held row = {tau_path:.6f} {U}")
print(f"eigenvalue ratio at 4:1 stress distance = {soft_ratio:.3f}")
print(f"Peierls barrier = {barrier:.5f} eV/A")
print("pinning stress with q misfit samples per row spacing:")
for q, t in sampling.items():
    print(f"  q = {q:2d}: {t:.2e} {U}")
print(f"energy spread on path, q = 16: {energy_spread:.1e} eV/A")
print(f"test stress that moves the integral model = {small:.2e} {U}")
print(f"piecewise-linear, row sum = {hat_sum:.5f} {U} = {hat_sum*GPA:.3f} GPa")
print(f"piecewise-linear, integral = {hat_int:.6f} {U}")
print(f"piecewise-linear, fraction left = {hat_int/hat_sum:.4f}")
print(f"Peierls stress with 41 rows = {tau_small_cell:.6f} {U}")
for g, t in by_gamma.items():
    print(f"Peierls stress, misfit maximum {g:.2f} eV/A^2 = {t:.5f} {U}")
for r, t in by_shape.items():
    print(f"Peierls stress, second harmonic {r:+.1f} = {t:.5f} {U}")
print(f"line tension estimate = {tension:.3f} eV/A")
print(f"single-kink energy = {kink:.3f} eV, kink length = {kink_length:.2f} A")
print(f"kT at 300 K = {kT:.5f} eV, kink energy/kT = {kink/kT:.1f}")
print(f"Poisson ratio = {poisson:.1f}, fault energy = {fault:.3f} eV/A^2")
print(f"glide-set partial separation = {split:.1f} A = {split/a:.1f} rows")
print("verified")
```

Output:

```
Burgers vector b = 4.00 A, row spacing a = 3.464 A
C44 = 0.37, C' = 0.20, K = 0.2720 eV/A^3
misfit maximum = 0.070 eV/A^2, rows in cell = 81
core half-width zeta = 1.575 A, zeta/a = 0.455
continuum force residual, relative = 6.5e-07
largest misfit restoring stress = 0.0550 eV/A^3
rigid-core Peierls stress, full sum = 0.01835 eV/A^3
rigid-core, leading exponential = 0.01805 eV/A^3
loading: stress, middle-row slip/b, lowest eigenvalue
  0.0000 eV/A^3  0.2241  0.14584 eV/A^3
  0.0030 eV/A^3  0.2493  0.13307 eV/A^3
  0.0060 eV/A^3  0.2831  0.09261 eV/A^3
Peierls stress, loading = 0.008219 eV/A^3 = 1.317 GPa
Peierls stress, held row = 0.008219 eV/A^3
eigenvalue ratio at 4:1 stress distance = 2.002
Peierls barrier = 0.03647 eV/A
pinning stress with q misfit samples per row spacing:
  q =  1: 8.22e-03 eV/A^3
  q =  2: 1.18e-05 eV/A^3
  q =  4: 3.16e-13 eV/A^3
  q =  8: 1.96e-15 eV/A^3
  q = 16: 1.98e-15 eV/A^3
energy spread on path, q = 16: 4.4e-16 eV/A
test stress that moves the integral model = 8.22e-05 eV/A^3
piecewise-linear, row sum = 0.01807 eV/A^3 = 2.896 GPa
piecewise-linear, integral = 0.003335 eV/A^3
piecewise-linear, fraction left = 0.1845
Peierls stress with 41 rows = 0.008241 eV/A^3
Peierls stress, misfit maximum 0.05 eV/A^2 = 0.00243 eV/A^3
Peierls stress, misfit maximum 0.10 eV/A^2 = 0.02158 eV/A^3
Peierls stress, second harmonic -0.1 = 0.01334 eV/A^3
Peierls stress, second harmonic +0.1 = 0.00319 eV/A^3
line tension estimate = 2.176 eV/A
single-kink energy = 0.879 eV, kink length = 6.02 A
kT at 300 K = 0.02585 eV, kink energy/kT = 34.0
Poisson ratio = 0.3, fault energy = 0.003 eV/A^2
glide-set partial separation = 30.2 A = 8.7 rows
verified
```
